# Elastic interaction of uniaxial force dipoles on an isotropic half-space: verification in Python

```python
# Result under test: two identical uniaxial in-plane force dipoles P (along x)
# on the free surface of an isotropic elastic half-space interact with energy
#   W = P^2 f(theta) / (2 pi mu r^3),
#   f = (1-nu)(3c^2-1) + nu(2-15c^2+15c^4),  c = cos(theta),
# mu: shear modulus, nu: Poisson ratio, r: separation, theta: angle between
# the separation and the dipole axis.  f(0) = 2 (repulsion); f(90 deg) = 3nu-1,
# which is attraction exactly for nu < 1/3.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import hankel1


def angular_factor(theta, nu):
    c2 = np.cos(theta) ** 2
    return (1 - nu) * (3 * c2 - 1) + nu * (2 - 15 * c2 + 15 * c2 ** 2)


def surface_compliances(nu, q=1.0, mu=1.0):
    """Longitudinal and transverse surface response to a unit shear load of
    wave number q, by minimizing the elastic energy with finite elements."""
    n = 300
    h = 14.0 / q / n
    left, right = np.eye(n, n + 1), np.eye(n, n + 1, k=1)
    slope, zero = (right - left) / h, np.zeros((n, n + 1))
    lam = 2 * mu * nu / (1 - 2 * nu)
    k_long = np.zeros((2 * n + 2, 2 * n + 2))
    k_trans = np.zeros((n + 1, n + 1))
    for xi in (0.5 - np.sqrt(3) / 6, 0.5 + np.sqrt(3) / 6):
        value = (1 - xi) * left + xi * right
        exx = np.hstack([-q * value, zero])
        ezz = np.hstack([zero, slope])
        shear = np.hstack([slope, q * value])
        dil = exx + ezz
        k_long += h / 2 * (lam * dil.T @ dil + mu * shear.T @ shear
                           + 2 * mu * (exx.T @ exx + ezz.T @ ezz))
        k_trans += h / 2 * mu * (slope.T @ slope + q * q * value.T @ value)
    load_l, load_t = np.zeros(2 * n + 2), np.zeros(n + 1)
    load_l[0] = load_t[0] = 1.0
    return (np.linalg.solve(k_long, load_l)[0],
            np.linalg.solve(k_trans, load_t)[0])


# Wave-vector sum for slightly smeared dipoles at r = 1 (smearing width 1/80)
q_grid = np.linspace(0.0, 480.0, 601)
phi = np.arange(1400) * 2 * np.pi / 1400


def factor_from_modes(theta, compliances):
    c_long, c_trans = compliances
    weight = np.cos(phi) ** 2 * (c_long * np.cos(phi) ** 2
                                 + c_trans * np.sin(phi) ** 2)
    wave = np.cos(np.outer(q_grid, np.cos(phi - theta)))
    ring = wave @ weight * (2 * np.pi / phi.size)
    radial = q_grid ** 2 * np.exp(-(q_grid / 80.0) ** 2) * ring
    return -np.sum(radial) * (q_grid[1] - q_grid[0]) / (2 * np.pi)


def green(sep, nu):
    """Surface Green function in units of 1/(2 pi mu)."""
    d = np.linalg.norm(sep)
    return (1 - nu) * np.eye(2) / d + nu * np.outer(sep, sep) / d ** 3


def point_force_energy(sep, arm, nu, eta=0.0):
    """Energy of two clusters of point forces with moments 1 (x), eta (y),
    in units of P^2/(2 pi mu)."""
    ex, ey = np.eye(2)
    cluster = [(s * arm / 2 * e, s * m / arm * e)
               for e, m in ((ex, 1.0), (ey, eta)) if m != 0
               for s in (1, -1)]
    return -sum(f1 @ green(sep + x2 - x1, nu) @ f2
                for x1, f1 in cluster for x2, f2 in cluster)


def direction(theta):
    return np.array([np.cos(theta), np.sin(theta)])


# --- rough typical values for an adatom pair on tungsten (110) ---
mu, lam = 1.0, 1.25            # eV/A^3
P, arm, r, T = 3.0, 3.0, 10.0, 300.0   # eV, A, A, K
nu = lam / (2 * (lam + mu))
young = 2 * mu * (1 + nu)

# --- tests of the elastic response and of the angular factor ---
worst_comp = worst_modes = worst_points = 0.0
for v in (0.10, nu, 0.45):
    for q in (1.0, 2.5):
        cl, ct = surface_compliances(v, q)
        worst_comp = max(worst_comp, abs(cl * q / (1 - v) - 1),
                         abs(ct * q - 1))
    comp = surface_compliances(v)
    for deg in (0, 25, 45, 70, 90):
        th = np.radians(deg)
        f = angular_factor(th, v)
        worst_modes = max(worst_modes, abs(factor_from_modes(th, comp) - f))
        fp = point_force_energy(direction(th), 0.005, v)
        worst_points = max(worst_points, abs(fp - f))
assert worst_comp < 3e-3       # finite-element step error
assert worst_modes < 2e-2      # finite smearing of the dipoles
assert worst_points < 5e-3     # finite arm of the dipoles

# threshold of side-by-side attraction, without the closed formula
nu_threshold = brentq(lambda v: factor_from_modes(
    np.pi / 2, surface_compliances(v)), 0.2, 0.45, xtol=1e-5)
assert abs(nu_threshold - 1 / 3) < 2e-3

# side position: angular minimum for small nu, angular maximum above 1/6
tilt = {}
for v in (0.10, nu):
    comp = surface_compliances(v)
    tilt[v] = (factor_from_modes(np.radians(70), comp)
               - factor_from_modes(np.pi / 2, comp))
assert tilt[0.10] > 0.05 and tilt[nu] < -0.05

# oblique minimum from explicit point forces against the formula
angles = np.radians(np.linspace(0, 90, 901))
scan = [point_force_energy(direction(t), 0.005, nu) for t in angles]
theta_scan = angles[int(np.argmin(scan))]
theta_min = np.arccos(np.sqrt((6 * nu - 1) / (10 * nu)))
assert abs(theta_scan - theta_min) < np.radians(0.3)
theta_zero = brentq(lambda t: angular_factor(t, nu), 0.0, theta_min)
for v in np.linspace(-0.95, 0.49, 60):
    assert np.min(angular_factor(angles, v)) < 0

# second in-plane dipole component eta*P
for eta in (-0.4, 0.3, 1.0):
    formula = 3 * nu - 1 - 4 * nu * eta + 2 * eta ** 2
    direct = point_force_energy(np.array([0.0, 1.0]), 0.005, nu, eta)
    assert abs(direct - formula) < 5e-3
eta_low, eta_high = np.sort(np.roots([2, -4 * nu, 3 * nu - 1]).real)

# --- energies of the example ---
scale = P ** 2 / (2 * np.pi * mu * r ** 3)
w_axis = scale * angular_factor(0.0, nu)
w_side = scale * angular_factor(np.pi / 2, nu)
w_min = scale * angular_factor(theta_min, nu)
prefactor = P ** 2 / (2 * np.pi * mu)
w_axis_arm = prefactor * point_force_energy(np.array([r, 0.0]), arm, nu)
w_side_arm = prefactor * point_force_energy(np.array([0.0, r]), arm, nu)
assert w_axis > 0 and w_axis_arm > 0 and w_side < 0 and w_side_arm < 0
kB = const.k / const.e
side_shift = scale * 3 * 0.01

# --- electrostatic repulsion of adatom dipoles on a metal ---
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV A
p_el = 0.2                                                 # e A, rough
w_el = 2 * coulomb * p_el ** 2 / r ** 3
height = 0.5
charge = p_el / height
w_image = coulomb * charge ** 2 * (1 / r - 1 / np.hypot(r, 2 * height))
assert abs(w_image / w_el - 1) < 0.02   # finite height of the charge
p_cancel = np.sqrt(-w_side * r ** 3 / (2 * coulomb))


# --- interaction through a hypothetical surface electron band ---
def band_energy(x_fermi):
    """Energy / band depth for two resonant scatterers, x = k_F r."""
    def integrand(x):
        return x * np.log(1 - hankel1(0, x) ** 2).imag
    edges = np.linspace(0, x_fermi, int(x_fermi) + 2)
    total = sum(quad(integrand, a, b)[0] for a, b in zip(edges, edges[1:]))
    return 4 / np.pi * total / x_fermi ** 2


x_far = 12.75 * np.pi
far_law = 4 / np.pi ** 2 * np.sin(2 * x_far) / x_far ** 2
assert abs(band_energy(x_far) / far_law - 1) < 0.03  # next order in 1/x
depth = 0.3                                          # eV, hypothetical
k_fermi = np.sqrt(2 * const.m_e * depth * const.e) / const.hbar * 1e-10
w_band = depth * band_energy(k_fermi * r)
band_envelope = depth * 4 / np.pi ** 2 / (k_fermi * r) ** 2

print("TESTS")
print(f"largest relative compliance error: {worst_comp:.1e}")
print(f"largest error of f, wave-vector sum: {worst_modes:.1e}")
print(f"largest error of f, point forces: {worst_points:.1e}")
print(f"threshold nu from wave-vector sum: {nu_threshold:.4f}")
print(f"f(70)-f(90 deg), nu=0.10, modes: {tilt[0.10]:.3f}")
print(f"f(70)-f(90 deg), example nu, modes: {tilt[nu]:.3f}")
print(f"oblique minimum, point forces: {np.degrees(theta_scan):.1f} deg")
print("INPUTS (rough, tungsten-like)")
print(f"shear modulus mu: {mu:.2f} eV/A^3")
print(f"Lame constant lambda: {lam:.2f} eV/A^3")
print(f"dipole P: {P:.1f} eV")
print(f"arm: {arm:.1f} A")
print(f"force P/arm: {P / arm:.2f} eV/A")
print(f"separation r: {r:.1f} A")
print(f"temperature: {T:.0f} K")
print("RESULTS")
print(f"Poisson ratio nu: {nu:.4f}")
print(f"Young modulus: {young:.3f} eV/A^3")
print(f"energy scale P^2/(2 pi mu r^3): {scale:.6f} eV")
print(f"f on axis: {angular_factor(0.0, nu):.4f}")
print(f"f side by side: {angular_factor(np.pi / 2, nu):.4f}")
print(f"f at oblique minimum: {angular_factor(theta_min, nu):.4f}")
print(f"angle of oblique minimum: {np.degrees(theta_min):.2f} deg")
print(f"attraction begins at angle: {np.degrees(theta_zero):.2f} deg")
print(f"W on axis: {w_axis:.6f} eV = {w_axis / kB:.2f} K")
print(f"W side by side: {w_side:.6f} eV = {w_side / kB:.2f} K")
print(f"W at oblique minimum: {w_min:.6f} eV = {w_min / kB:.2f} K")
print(f"radial force on axis: {3 * w_axis / r:.3e} eV/A")
print(f"radial force side by side: {3 * w_side / r:.3e} eV/A")
print("NEGLECTED EFFECTS")
print(f"W on axis with finite arm: {w_axis_arm:.6f} eV")
print(f"W side by side with finite arm: {w_side_arm:.6f} eV")
print(f"point-dipole side attraction: eta from {eta_low:.3f} to {eta_high:.3f}")
print(f"shift of side W for 0.01 in nu: {side_shift:.6f} eV")
print(f"electric dipole p (rough): {p_el:.2f} e A")
print(f"electrostatic repulsion: {w_el:.6f} eV")
print(f"p that cancels side attraction: {p_cancel:.3f} e A")
print(f"hypothetical surface band depth: {depth:.2f} eV")
print(f"its Fermi wave number: {k_fermi:.4f} 1/A")
print(f"band-mediated energy at r: {w_band:.5f} eV")
print(f"band-mediated far-field envelope at r: {band_envelope:.5f} eV")
print(f"thermal energy kT: {kB * T:.5f} eV")
print(f"Boltzmann factor on axis: {np.exp(-w_axis / (kB * T)):.4f}")
print(f"Boltzmann factor side by side: {np.exp(-w_side / (kB * T)):.4f}")
print("verified")
```

Printed output:

```
TESTS
largest relative compliance error: 1.3e-03
largest error of f, wave-vector sum: 1.3e-03
largest error of f, point forces: 5.0e-05
threshold nu from wave-vector sum: 0.3334
f(70)-f(90 deg), nu=0.10, modes: 0.161
f(70)-f(90 deg), example nu, modes: -0.177
oblique minimum, point forces: 60.7 deg
INPUTS (rough, tungsten-like)
shear modulus mu: 1.00 eV/A^3
Lame constant lambda: 1.25 eV/A^3
dipole P: 3.0 eV
arm: 3.0 A
force P/arm: 1.00 eV/A
separation r: 10.0 A
temperature: 300 K
RESULTS
Poisson ratio nu: 0.2778
Young modulus: 2.556 eV/A^3
energy scale P^2/(2 pi mu r^3): 0.001432 eV
f on axis: 2.0000
f side by side: -0.1667
f at oblique minimum: -0.4067
angle of oblique minimum: 60.67 deg
attraction begins at angle: 41.99 deg
W on axis: 0.002865 eV = 33.24 K
W side by side: -0.000239 eV = -2.77 K
W at oblique minimum: -0.000583 eV = -6.76 K
radial force on axis: 8.594e-04 eV/A
radial force side by side: -7.162e-05 eV/A
NEGLECTED EFFECTS
W on axis with finite arm: 0.003148 eV
W side by side with finite arm: -0.000270 eV
point-dipole side attraction: eta from -0.123 to 0.678
shift of side W for 0.01 in nu: 0.000043 eV
electric dipole p (rough): 0.20 e A
electrostatic repulsion: 0.001152 eV
p that cancels side attraction: 0.091 e A
hypothetical surface band depth: 0.30 eV
its Fermi wave number: 0.2806 1/A
band-mediated energy at r: -0.01019 eV
band-mediated far-field envelope at r: 0.01544 eV
thermal energy kT: 0.02585 eV
Boltzmann factor on axis: 0.8951
Boltzmann factor side by side: 1.0093
verified
```
